# Formal potentials of a molecule with two independent redox sites: test program

```python
"""
Result under test: two identical, independent one-electron redox sites in
one molecule have macroscopic formal potentials separated by (RT/F) ln 4.

O, R      oxidised and reduced state of a site; O + e -> R
OO, M, RR macroscopic species; M collects both placements OR and RO
Es        formal potential of one site (V)
E1, E2    formal potentials of OO/M and M/RR (V)
vt        thermal voltage RT/F (V)
w         extra energy of OO from repulsion of its two sites (eV)
Site energies are in eV; an electron taken from an electrode at potential
E costs E in eV. Potentials refer to one chosen reference electrode.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

FARADAY = const.e * const.N_A


def thermal_voltage(temperature):
    return const.R * temperature / FARADAY


def species_fractions(E, site_a, site_b, vt, w=0.0):
    """Sum over every internal state; a site is (O levels, R levels)."""
    weights = np.zeros(3)
    for na, nb in product((0, 1), repeat=2):
        for ea, eb in product(site_a[na], site_b[nb]):
            energy = ea + eb + (na + nb) * E
            if na + nb == 0:
                energy += w
            weights[na + nb] += np.exp(-energy / vt)
    return weights / weights.sum()


def macroscopic_potentials(site_a, site_b, vt, w=0.0):
    """Potentials at which neighbouring species are equally abundant."""
    found = []
    for n in (0, 1):
        def log_ratio(E):
            p = species_fractions(E, site_a, site_b, vt, w)
            return np.log(p[n] / p[n + 1])
        found.append(brentq(log_ratio, -1.0, 2.0, xtol=1e-13))
    return found


def site_potential(site, vt):
    """Potential at which a lone site is half reduced."""
    def log_ratio(E):
        ox = sum(np.exp(-e / vt) for e in site[0])
        red = sum(np.exp(-(e + E) / vt) for e in site[1])
        return np.log(ox / red)
    return brentq(log_ratio, -1.0, 2.0, xtol=1e-13)


# Example: two ferrocenyl groups in acetonitrile, with rough values for
# the solvent and distances. Mismatch, coupling and reorganisation energy
# are only assumed; the last two probably overstate the coupling shift.
T = 298.15
vt = thermal_voltage(T)
Es = 0.400
distance_nm = 2.0
short_distance_nm = 1.0
permittivity = 36.0
salt_molar = 0.1
mismatch = 0.005
coupling = 0.005
reorganisation = 1.0


def doublet_site(potential):
    """Spin doublet when oxidised, singlet when reduced."""
    return [0.0, 0.0], [-(potential + vt * np.log(2))]


site = doublet_site(Es)
assert abs(site_potential(site, vt) - Es) < 1e-10
E1, E2 = macroscopic_potentials(site, site, vt)
separation = E1 - E2
assert abs(E1 - (Es + vt * np.log(2))) < 1e-10
assert abs(E2 - (Es - vt * np.log(2))) < 1e-10
assert abs(separation - vt * np.log(4)) < 1e-10

# Arbitrary internal levels must cancel, at several temperatures.
ladder = ([0.0, 0.0, 0.02, 0.05], [-0.41, -0.38, -0.37])
temperature_table = []
for temp in (273.15, 298.15, 323.15):
    v = thermal_voltage(temp)
    upper, lower = macroscopic_potentials(ladder, ladder, v)
    centre = site_potential(ladder, v)
    assert abs(upper - lower - v * np.log(4)) < 1e-10
    assert abs((upper + lower) / 2 - centre) < 1e-10
    temperature_table.append((temp, upper - lower))

# Random electron placement on five molecules, with no electrode.
# Distinct pairs of molecules remove the finite-number bias.
mixed_pairs = 0
unmixed_pairs = 0
for filled in combinations(range(10), 4):
    electrons = np.bincount([s // 2 for s in filled], minlength=5)
    n0, n1, n2 = [int(np.sum(electrons == k)) for k in range(3)]
    mixed_pairs += n1 * (n1 - 1)
    unmixed_pairs += n0 * n2
K_random = mixed_pairs / unmixed_pairs
assert abs(K_random - 4) < 1e-12
assert abs(separation - vt * np.log(K_random)) < 1e-10


# Equilibrium curve and the shape of its derivative.
def mean_electrons(E, w=0.0):
    p = species_fractions(E, site, site, vt, w)
    return p[1] + 2 * p[2]


for E in np.linspace(Es - 0.15, Es + 0.15, 13):
    nernst = 2 / (1 + np.exp((E - Es) / vt))
    assert abs(mean_electrons(E) - nernst) < 1e-10


def slope(E, w=0.0, h=1e-4):
    return (mean_electrons(E - h, w) - mean_electrons(E + h, w)) / (2 * h)


peak = slope(Es)
half_point = brentq(lambda E: slope(E) - peak / 2, Es, Es + 0.2)
peak_width = 2 * (half_point - Es)
# The finite-difference step limits this comparison.
assert abs(peak_width - 2 * vt * np.log(3 + 2 * np.sqrt(2))) < 1e-6


def count_peaks(w):
    middle = np.mean(macroscopic_potentials(site, site, vt, w))
    grid = middle + np.linspace(-0.15, 0.15, 601)
    y = np.array([slope(E, w) for E in grid])
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])))


split_threshold = vt * np.log(16)
w_threshold = split_threshold - vt * np.log(4)
peaks_ideal = count_peaks(0.0)
peaks_below = count_peaks(0.95 * w_threshold)
peaks_above = count_peaks(1.05 * w_threshold)
assert (peaks_ideal, peaks_below, peaks_above) == (1, 1, 2)

# Repulsion of two singly charged sites, bare and screened. They are point
# charges with electrolyte all around them; the ion-free volume of a real
# molecule can change the screened values considerably.
eps = permittivity * const.epsilon_0
ion_density = salt_molar * 1000 * const.N_A
kT = const.k * T
kappa = np.sqrt(2 * ion_density * const.e**2 / (eps * kT))


def bare_potential(r):
    return const.e / (4 * np.pi * eps * r)


def screened_potential(r):
    return bare_potential(r) * np.exp(-kappa * r)


r = distance_nm * 1e-9
h = 1e-11
r_phi = [s * screened_potential(s) for s in (r - h, r, r + h)]
laplacian = (r_phi[0] - 2 * r_phi[1] + r_phi[2]) / (h**2 * r)
ion_charge = -2 * const.e * ion_density * np.sinh(
    const.e * screened_potential(r) / kT)
# Linearisation and the finite step leave errors below one part in 1000.
assert abs(laplacian / (-ion_charge / eps) - 1) < 1e-3
near = 1e-12
field = (screened_potential(0.99 * near)
         - screened_potential(1.01 * near)) / (0.02 * near)
enclosed = 4 * np.pi * near**2 * eps * field
assert abs(enclosed / const.e - 1) < 1e-3

w_bare = bare_potential(r)
w_screened = screened_potential(r)
w_short = screened_potential(short_distance_nm * 1e-9)
for w in (w_bare, w_screened, w_short):
    upper, lower = macroscopic_potentials(site, site, vt, w)
    assert abs(upper - lower - separation - w) < 1e-10

# Independent sites with unequal potentials.
for d in (mismatch, 0.05, 0.12):
    pair = doublet_site(Es + d / 2), doublet_site(Es - d / 2)
    upper, lower = macroscopic_potentials(*pair, vt)
    extra = 2 * vt * np.log(np.cosh(d / (2 * vt)))
    assert abs(upper - lower - separation - extra) < 1e-10
    assert upper - lower > separation
mismatch_shift = 2 * vt * np.log(np.cosh(mismatch / (2 * vt)))

# Electronic coupling in M, averaged over a classical solvent coordinate.
q = np.linspace(-1.5, 2.5, 40001)
diabat_a = reorganisation * q**2
diabat_b = reorganisation * (1 - q)**2
mean_energy = (diabat_a + diabat_b) / 2
half_gap = np.sqrt(((diabat_a - diabat_b) / 2)**2 + coupling**2)
Z_coupled = np.sum(np.exp(-(mean_energy - half_gap) / vt)
                   + np.exp(-(mean_energy + half_gap) / vt))
Z_uncoupled = np.sum(np.exp(-diabat_a / vt) + np.exp(-diabat_b / vt))
coupling_shift = 2 * vt * np.log(Z_coupled / Z_uncoupled)
coupling_estimate = 2 * coupling**2 / reorganisation
# The estimate omits thermal corrections of relative order 2 kT / L.
assert abs(coupling_shift / coupling_estimate - 1) < 0.10

# Repulsion and mismatch together; the tiny coupling shift is added.
pair = doublet_site(Es + mismatch / 2), doublet_site(Es - mismatch / 2)
upper, lower = macroscopic_potentials(*pair, vt, w_screened)
corrected = upper - lower + coupling_shift

print(f"Temperature: {T:.2f} K")
print(f"Thermal voltage RT/F: {1e3 * vt:.3f} mV")
print(f"Site formal potential Es: {Es:.4f} V")
print(f"First formal potential E1: {E1:.4f} V")
print(f"Second formal potential E2: {E2:.4f} V")
print(f"Shift of each from Es: {1e3 * (E1 - Es):.2f} mV")
print(f"Separation E1 - E2: {1e3 * separation:.2f} mV")
print(f"K from random electron placement: {K_random:.4f} (no unit)")
for name, E in (("E1", E1), ("Es", Es), ("E2", E2)):
    p = species_fractions(E, site, site, vt)
    print(f"Fractions OO, M, RR at {name}: "
          f"{p[0]:.4f}, {p[1]:.4f}, {p[2]:.4f} (no unit)")
for temp, gap in temperature_table:
    print(f"Separation at {temp:.2f} K: {1e3 * gap:.2f} mV")
print(f"Full width of derivative peak: {1e3 * peak_width:.2f} mV")
print(f"Separation where peak splits: {1e3 * split_threshold:.2f} mV")
print(f"Peak count, ideal sites: {peaks_ideal}")
print(f"Peak count, w 5% below threshold: {peaks_below}")
print(f"Peak count, w 5% above threshold: {peaks_above}")
print(f"Site distance: {distance_nm:.1f} nm")
print(f"Relative permittivity: {permittivity:.0f} (no unit)")
print(f"Electrolyte concentration: {salt_molar:.2f} mol/L")
print(f"Debye length: {1e9 / kappa:.3f} nm")
print(f"Added by bare repulsion: {1e3 * w_bare:.2f} mV")
print(f"Added by screened repulsion: {1e3 * w_screened:.2f} mV")
print(f"Shorter site distance: {short_distance_nm:.1f} nm")
print(f"Added by screened repulsion there: {1e3 * w_short:.2f} mV")
print(f"Assumed site mismatch: {1e3 * mismatch:.1f} mV")
print(f"Added by mismatch: {1e3 * mismatch_shift:.3f} mV")
print(f"Assumed electronic coupling H: {1e3 * coupling:.1f} meV")
print(f"Assumed reorganisation energy L: {reorganisation:.1f} eV")
print(f"Added by coupling, integral: {1e3 * coupling_shift:.4f} mV")
print(f"Added by coupling, 2H^2/(Le): {1e3 * coupling_estimate:.4f} mV")
print(f"Separation with screened repulsion, mismatch and coupling: "
      f"{1e3 * corrected:.2f} mV")
print("verified")
```

Printed output:

```
Temperature: 298.15 K
Thermal voltage RT/F: 25.693 mV
Site formal potential Es: 0.4000 V
First formal potential E1: 0.4178 V
Second formal potential E2: 0.3822 V
Shift of each from Es: 17.81 mV
Separation E1 - E2: 35.62 mV
K from random electron placement: 4.0000 (no unit)
Fractions OO, M, RR at E1: 0.4444, 0.4444, 0.1111 (no unit)
Fractions OO, M, RR at Es: 0.2500, 0.5000, 0.2500 (no unit)
Fractions OO, M, RR at E2: 0.1111, 0.4444, 0.4444 (no unit)
Separation at 273.15 K: 32.63 mV
Separation at 298.15 K: 35.62 mV
Separation at 323.15 K: 38.60 mV
Full width of derivative peak: 90.58 mV
Separation where peak splits: 71.23 mV
Peak count, ideal sites: 1
Peak count, w 5% below threshold: 1
Peak count, w 5% above threshold: 2
Site distance: 2.0 nm
Relative permittivity: 36 (no unit)
Electrolyte concentration: 0.10 mol/L
Debye length: 0.651 nm
Added by bare repulsion: 20.00 mV
Added by screened repulsion: 0.93 mV
Shorter site distance: 1.0 nm
Added by screened repulsion there: 8.62 mV
Assumed site mismatch: 5.0 mV
Added by mismatch: 0.243 mV
Assumed electronic coupling H: 5.0 meV
Assumed reorganisation energy L: 1.0 eV
Added by coupling, integral: 0.0531 mV
Added by coupling, 2H^2/(Le): 0.0500 mV
Separation with screened repulsion, mismatch and coupling: 36.84 mV
verified
```
